Choosing the k step for a three-point effective mass

**Problem**

The effective mass of a band is to be found from three computed eigenvalues, at k − h, k and k + h, through the curvature

D(h) = [Ẽ(k+h) − 2Ẽ(k) + Ẽ(k−h)]/h².

Here Ẽ = E + δ, where E is the smooth band of the chosen Hamiltonian and δ is the numerical error of the eigenvalue, with |δ| ≤ e and e > 0. The band is non-degenerate on the interval sampled and has a continuous fourth derivative there, with |E''''| ≤ F and F > 0. The number F does not depend on h. Primes denote derivatives with respect to k.

(a) Bound the error of D(h), and find the step that makes this bound least.

(b) How much is lost if the step or F is misjudged, and what changes if the errors are random?

(c) Apply the result at k = 0 to a conduction band obeying E(1 + E/G) = Ak²/2, where A = ħ²/m. Energy is measured from the band edge. Take m = 0.07 m₀, G = 1.5 eV and e = 1 µeV.

(d) These parameters lie in the rough regime of GaAs. How does the numerical error compare with the physics that the model omits?

**Solution (a): the bound and its minimum**

Taylor's theorem with remainder gives

E(k±h) = E ± hE' + h²E''/2 ± h³E'''/6 + h⁴E''''(ξ±)/24,

where the derivatives without an argument are taken at k, and ξ₊ and ξ₋ lie between k and k ± h. When the two expansions are added, the odd terms cancel. Subtracting 2E and dividing by h² leaves

[E(k+h) − 2E(k) + E(k−h)]/h² = E'' + h²[E''''(ξ₊) + E''''(ξ₋)]/24.

The square bracket on the right has magnitude at most 2F, so the truncation error is at most Fh²/12.

The eigenvalue errors add (δ₊ − 2δ₀ + δ₋)/h². Its magnitude is at most (e + 2e + e)/h² = 4e/h². Therefore

|D − E''| ≤ B(h) = 4e/h² + Fh²/12.

A small step amplifies the eigenvalue errors, while a large one samples the departure from a parabola. Setting the derivative to zero gives

B'(h) = −8e/h³ + Fh/6 = 0,

and multiplication by 6h³/F gives h⁴ = 48e/F. The optimal step is thus

h* = (48e/F)^(1/4).

Completing the square shows that this is the global minimum for h > 0:

B(h) = [2√e/h − h√(F/12)]² + 4√(eF/12).

The square vanishes when h² = 2√(12e/F), which is the same step, and the remainder is the least bound:

B(h*) = 2√(eF/3).

Each of the two parts of B then contributes half.

The bound cannot be tightened from e and F alone. Suppose that E'''' is constant and equal to sF, with s = +1 or −1. The errors δ₊ = δ₋ = se and δ₀ = −se then make both contributions have sign s, and the total error is sB(h). This is why F enters by magnitude.

The number e need not include an error of the form a + bk, because

[a + b(k+h)] − 2(a + bk) + [a + b(k−h)] = 0.

A common energy offset is therefore harmless. By contrast, an error ck² adds 2c to D at every h, so no choice of step removes it.

If F = 0, the bound falls steadily with h and has no minimum. If bands cross and the eigenvalues are followed by energy order, the sampled function can have a kink, and the Taylor argument fails. If F is replaced by |E''''(k)| at the central point alone, the step is a leading-order estimate, not the minimizer of a guaranteed bound.

**Solution (b): a misjudged step and random errors**

At h* both parts equal B(h*)/2. Taking h = rh* multiplies the first by r⁻² and the second by r², so

B(rh*)/B(h*) = (r² + r⁻²)/2.

A step wrong by a factor 2 either way raises the bound by the factor 2.125. If F is wrong by a factor 2, then r² = √2 or 1/√2, and the bound rises by only 6.1 %. A rough F is therefore enough.

One way to estimate F is a five-point difference with spacing H:

F ≈ |Ẽ(k−2H) − 4Ẽ(k−H) + 6Ẽ(k) − 4Ẽ(k+H) + Ẽ(k+2H)|/H⁴.

The magnitudes of the weights sum to 16, so the eigenvalue errors contribute at most 16e/H⁴. With H = qh* and h*⁴ = 48e/F, this is F/(3q⁴), or 2.1 % of F for q = 2. Truncation comes in addition. Since h* is not known beforehand, H is first guessed and then revised. The result estimates |E''''| near k and is not a guaranteed bound on the interval. Near a sign change of E'''' it can be far too small, and the step then comes out too long. Estimates at several neighbouring points, with the largest taken as F, reduce this risk.

The criterion also matters. Let the three errors be independent and uniform in [−e, e]. Each has variance e²/3, so δ₊ − 2δ₀ + δ₋ has variance (1 + 4 + 1)e²/3 = 2e². With leading-order truncation of magnitude Fh²/12, where F = |E''''(k)|, the mean square error is

M = 2e²/h⁴ + F²h⁴/144.

Setting its derivative with respect to h⁴ to zero gives

−2e²/h⁸ + F²/144 = 0, so h = (288e²/F²)^(1/8).

This is 0.77 h*. Random errors seldom combine in the worst way, so a smaller step is then preferable. The step h* is the choice for a guarantee.

**Solution (c): the two-band example**

Solving the quadratic equation for the conduction branch gives

E = √(G²/4 + GAk²/2) − G/2 = (G/2)[√(1+u²) − 1], with u = k√(2A/G).

Let f = √(1+u²). Successive differentiation with respect to u gives

f'' = (1+u²)^(−3/2),

f''' = −3u(1+u²)^(−5/2),

f'''' = (12u² − 3)/(1+u²)^(7/2).

The magnitude of f'''' is largest at u = 0, where it is 3. To see this, put s = u². On one side, 3 − 12s ≤ 3 ≤ 3(1+s)^(7/2). On the other,

3(1+s)² − (12s − 3) = 3(s−1)² + 3 > 0,

and (1+s)^(7/2) ≥ (1+s)². Hence |12s − 3| ≤ 3(1+s)^(7/2) for every s ≥ 0.

Each k derivative brings a factor √(2A/G). At k = 0 this gives E'' = (G/2)(2A/G) = A, as it should, and E'''' = (G/2)(2A/G)²(−3) = −6A²/G. A bound valid at all k in this model is therefore

F = 6A²/G.

Substitution into the results of part (a) gives

h*² = √(8eG)/A,

Ah*²/2 = √(2eG),

d = B(h*)/A = 2√(2e/G).

The relative bound d depends on e/G but not on the mass.

With ħ²/m₀ = 0.07620 eV nm², the numbers are

A = 0.07620/0.07 = 1.0886 eV nm²,

F = 6 × 1.0886²/1.5 = 4.740 eV nm⁴,

h* = (48 × 10⁻⁶/4.740)^(1/4) = 0.0564 nm⁻¹,

B(h*) = 2√(10⁻⁶ × 4.740/3) = 0.00251 eV nm²,

d = 0.00251/1.0886 = 0.23 %.

For a rough lattice constant of 0.57 nm, h* is 0.5 % of 2π/a. The parabolic energy at the step is 1.7 meV, far above e and far below G.

The mass is m = ħ²/E''. If D = A(1+η) with |η| ≤ d < 1, the relative mass error is −η/(1+η), of magnitude at most d/(1−d). Here this is also 0.23 %.

The table compares the bound with the largest error found when each eigenvalue error is set to −e, 0 or e in every combination. The percentages are relative to A.

| h/h* | h (nm⁻¹) | Bound (%) | Largest error (%) |
|---|---|---|---|
| 0.25 | 0.0141 | 1.855 | 1.855 |
| 0.5 | 0.0282 | 0.491 | 0.491 |
| 1 | 0.0564 | 0.231 | 0.231 |
| 2 | 0.1128 | 0.491 | 0.487 |
| 4 | 0.226 | 1.855 | 1.79 |

At large steps the error falls below the bound because |E''''| decreases as k moves away from zero over this range. At h*, the masses found run from 0.0700 m₀ to 0.0702 m₀. The range lies almost entirely above 0.07 m₀ because E'''' is negative: truncation lowers the curvature, and the eigenvalue errors can cancel this reduction almost exactly or roughly double it.

A second set of cases varies e with the band held fixed.

| e (eV) | h* (nm⁻¹) | Least bound (%) |
|---|---|---|
| 10⁻⁹ | 0.0100 | 0.007 |
| 10⁻⁶ | 0.0564 | 0.231 |
| 10⁻³ | 0.317 | 7.30 |

A thousandfold reduction of e shortens the step by 1000^(1/4) = 5.6 and lowers the bound by √1000 = 32. For e = 1 meV, numerical minimization of the largest error itself gives 0.329 nm⁻¹, 4 % above h*. Truncation grows more slowly than Fh²/12 at such steps, which favours a longer one.

**Solution (d): comparison with the real case**

The mass and gap are rounded values near those of GaAs, and the result is not a computed property of that material. The two-band model omits the split-off band and the free-electron term. Including both, with a rough split-off energy of 0.34 eV and the edge mass held fixed, and diagonalizing the resulting three-band matrix, multiplies F by 0.82 and h* by 1.05. This is still not the real band: the higher conduction bands and the valence-band dispersion also enter E''''. A 14-band model with literature parameters for GaAs gives roughly 0.9, 1.2 and 1.3 times the two-band F along [100], [110] and [111], so F depends on direction. By the formula of part (b), factors of this size cost under 1 % in the bound through the misjudged step, while the least bound itself scales as √F.

Spin splitting matters more. GaAs lacks inversion symmetry, and in the cubic spin-splitting model the energies along [110] are shifted by ±γk³/2. For a rough γ = 0.025 eV nm³, the splitting at h* is γh*³ = 4.5 µeV, larger than e. If eigenvalues are sorted by energy, the upper branch contains γ|k|³/2, which adds

2(γh*³/2)/h*² = γh* = 0.0014 eV nm²

to D, or 0.13 % of A. The lower branch loses the same amount. This adds to the truncation, and the worst error at h* becomes 0.36 %, above d. A sorted branch has no continuous fourth derivative at k = 0, so the bound does not cover it. Published values of γ spread from about 0.01 to 0.03 eV nm³, and the shift scales with γ (0.05 % of A for 0.01 eV nm³). Following one spin state smoothly through k = 0 makes the shift odd in k, and it cancels.

Conditions of use change the relevant mass by more than d. Define the mass at energy E by the band velocity, as ħ²k/E'. Differentiating E + E²/G = Ak²/2 gives (1 + 2E/G)E' = Ak, so this mass exceeds the edge mass by the fraction 2E/G. At the single energy k_BT for 300 K, 25.9 meV, the rise is about 3.4 %. The conductivity mass averaged over a Boltzmann distribution at 300 K rises by about 8.6 % in this model. Both figures hold the gap fixed. The gap of GaAs shrinks by about 0.1 eV between 0 and 300 K, which lowers the edge mass and offsets part of the rise. For 10¹⁸ electrons per cm³ at zero temperature, k_F = (3π²n)^(1/3) gives a Fermi energy of 50 meV in this model and a rise of 6.7 %.

An error of the gap acts on the edge mass itself. Two levels separated by G and coupled by Pk have the conduction energy √(G²/4 + P²k²) − G/2, whose edge curvature is 2P²/G. At fixed P the mass in this two-level model is proportional to G, and a gap 0.1 eV too small makes it 6.7 % too light. With the free-electron term and the split-off band included as above, and the coupling again fixed, it is 5.9 % too light. The step h* limits the error of numerical differentiation; it cannot repair an error of the Hamiltonian.
